# From elastic collapse to adhesion failure: scaling of resist-line stability

Two neighbouring resist lines with rinse liquid between them can fail in two ways. They can bend until their tops snap together, or the foot of a line can peel off the substrate. Both limits tighten as the lines narrow, but with different powers of the width. This tutorial derives the two limits from one load model, locates the crossover, and evaluates it for a model poly(hydroxystyrene) (PHS) resist on silicon treated with hexamethyldisilazane (HMDS).

## Model and conventions

Two long parallel lines have height $H$, width $w$ and aspect ratio $A=H/w$. The space between them is also $w$. It is full of liquid, and the spaces outside the pair are dry. The premises are:

- Each line is a slender, linearly elastic plate clamped to a rigid substrate. In plane strain its modulus is $E'=E/(1-\nu^2)$ and its bending stiffness per unit length is $D=E'w^3/12$.
- The meniscus stays at the top edges. With surface tension $\gamma$ and contact angle $\theta<90^\circ$, write $\Gamma=\gamma\cos\theta$.
- The load is the Laplace pressure on the side wall, applied slowly. The tilt of the wall and the direct pull of the surface at the top edge are left out.
- Peeling starts when the tensile stress at the outer edge of the foot, taken from beam theory, reaches the adhesion strength $\sigma_a$.

The horizontal part of the omitted top-edge pull is $\gamma\sin\theta$ per unit length, and its foot moment is $\gamma H\sin\theta$. In the undeflected gap the pressure moment is $\Gamma H^2/w$, so the ratio of these two moments is $\tan\theta/A$.

## What dimensional analysis gives

The quantities $H$, $w$, $\Gamma$, $E'$ and $\sigma_a$ contain two independent dimensions, force and length. They form three groups, so the largest stable aspect ratio has the form

$$A_{\max}=f\!\left(\frac{E'}{\sigma_a},\ \frac{\sigma_a w}{\Gamma}\right).$$

If strength plays no part, the groups can enter only through their product $E'w/\Gamma$. If bending compliance plays no part, only $\sigma_a w/\Gamma$ remains. The mechanics supplies the powers.

## One load, two failure modes

Let each top move inward by $\delta$, and let $u=2\delta/w$ be the closed fraction of the gap. The pressure difference is

$$p=\frac{2\Gamma}{w(1-u)}.$$

A uniformly loaded cantilever has $\delta=pH^4/(8D)$. Its foot moment is $pH^2/2$ and its section modulus is $w^2/6$, both per unit length. Therefore

$$u=\frac{3pA^4}{E'},\qquad \sigma=3pA^2,\qquad u=\frac{\sigma A^2}{E'}.$$

**Pull-in.** Inserting $p$ in the first relation gives

$$u(1-u)=\frac{6\Gamma A^4}{E'w}.$$

The left side has its maximum $1/4$ at $u=1/2$. Equilibria with $u<1/2$ are stable, because there the elastic restoring force grows faster with $u$ than the capillary load. No equilibrium exists above

$$A_e=\left(\frac{E'w}{24\,\Gamma}\right)^{1/4}.$$

**Peeling.** The foot stress is

$$\sigma=\frac{6\Gamma A^2}{w(1-u)}.$$

The factor $1/(1-u)$ matters: just before pull-in, the stress is twice the value computed from the undeflected gap. Setting $\sigma=\sigma_a$ and $u=\sigma_aA^2/E'$ gives a closed result:

$$\boxed{\frac{1}{A_p^2}=\frac{6\Gamma}{\sigma_a w}+\frac{\sigma_a}{E'}}$$

The first term is the strength limit of a rigid line. The second comes from the gap closing as the line bends.

## Where the crossover lies

The peeling solution lies on the stable branch if $u\le 1/2$, that is, if $A_p^2\le E'/(2\sigma_a)$. This is the condition $w\le w_c$ with

$$\boxed{w_c=\frac{6E\gamma\cos\theta}{(1-\nu^2)\,\sigma_a^2}},\qquad A_c=\sqrt{\frac{E'}{2\sigma_a}}.$$

Define $\omega=w/w_c$. The full stability limit then depends on one scaled variable:

$$\frac{A_{\max}}{A_c}=\begin{cases}\sqrt{2\omega/(1+\omega)}, & \omega\le 1\quad\text{(peeling first)}\\[2pt] \omega^{1/4}, & \omega\ge 1\quad\text{(pull-in first)}\end{cases}$$

For $\omega>1$ the foot stress at the pull-in point is $\sigma_a\,\omega^{-1/2}$, which is below the adhesion strength. Since stress rises with $A$ along the stable branch, no earlier peeling occurs.

A second width appears if one extends the rigid-line law $A=\sqrt{\sigma_a w/(6\Gamma)}$ until it meets $A_e$:

$$w_\times=\frac{3E\gamma\cos\theta}{2(1-\nu^2)\sigma_a^2}=\frac{w_c}{4}.$$

This is the corner between the two power laws, not the place where the failure mode changes. Between $w_\times$ and $w_c$, peeling still comes first because the closing gap raises the foot stress. At $w_\times$ itself the power laws overstate the limit by the factor $\sqrt5/2$.

## Small and large regimes

**Narrow lines, $\omega\ll1$.** Expanding the peeling result gives

$$A_{\max}=\sqrt{\frac{\sigma_a w}{6\Gamma}}\left(1-\frac{w}{2w_c}+\dots\right).$$

The local exponent follows by differentiation:

$$\frac{d\ln A_{\max}}{d\ln w}=\frac{1}{2(1+\omega)}.$$

It falls from $1/2$ for $\omega\to0$ to $1/4$ at $\omega=1$.

**Near the crossover.** With $\epsilon=\ln\omega$, the ratio of the two limits is

$$\frac{A_p}{A_e}=\sqrt{\frac{2\sqrt\omega}{1+\omega}}=1-\frac{\epsilon^2}{16}+\dots$$

The curves touch with equal slope. A plot of limiting aspect ratio against width therefore has no kink where the failure mode changes.

**Wide lines, $\omega>1$.** Here $A_{\max}=A_e$, with no correction from $\sigma_a$. For the same load, shear of the line adds a correction from the elastic side. The parabolic shear stress in a rectangular section gives an extra tip deflection $\tfrac65\,pH^2/(2Gw)$ with $G=E'(1-\nu)/2$. The bending deflection is thus multiplied by

$$1+\frac{c}{A^2},\qquad c=\frac{4}{5(1-\nu)}.$$

The pull-in condition becomes $A^4+cA^2=A_e^4$, so

$$A_{\max}=A_e\left(1-\frac{c}{4A_e^2}+\dots\right).$$

The relative shear correction decays as $w^{-1/2}$. Repeating the crossover calculation with $u=\sigma(A^2+c)/E'$ shifts the crossover to $w_c(1-2c\sigma_a/E')$. On the peeling side, shear multiplies $A_p^2$ by $1-c\sigma_a/E'$.

**Lower end of the half-power law.** Slenderness requires $A\gg1$. In the rigid-line law this means $w\gg w_s=6\Gamma/\sigma_a$. The half-power regime thus needs $w_s\ll w\ll w_c$, and the available ratio of widths is $w_c/w_s=E'/\sigma_a$.

### Parameter by parameter

Since $\omega=\sigma_a^2w/(6\Gamma E')$, each parameter can carry the system across $\omega=1$ with the others fixed.

| Parameter | Peeling side | Limit with leading correction | Crossover | Pull-in side |
|---|---|---|---|---|
| $w$ | small | $\propto w^{1/2}(1-w/2w_c)$ | $w_c=6\Gamma E'/\sigma_a^2$ | $\propto w^{1/4}$ |
| $\Gamma$ | large | $\propto\Gamma^{-1/2}(1-\Gamma_c/2\Gamma)$ | $\Gamma_c=\sigma_a^2w/(6E')$ | $\propto\Gamma^{-1/4}$ |
| $E'$ | large | $\propto 1-E'_c/2E'$ | $E'_c=\sigma_a^2w/(6\Gamma)$ | $\propto E'^{1/4}$ |
| $\sigma_a$ | small | $\propto\sigma_a^{1/2}(1-\sigma_a^2/2\sigma_c^2)$ | $\sigma_c=\sqrt{6\Gamma E'/w}$ | independent of $\sigma_a$ |

Poisson's ratio enters the bending result through $E'$. For small $\nu$ it raises $w_c$ by the factor $1+\nu^2+\dots$; at $\nu=1/2$ the factor is $4/3$.

## Numbers for a model PHS resist on HMDS-treated silicon

The model line has an assumed Young's modulus of 3 GPa and an assumed Poisson's ratio of 0.35. The rinse has an assumed surface tension of 0.04 N/m and an assumed $\cos\theta$ of 0.95. The treated interface has an assumed adhesion strength of 80 MPa. The results below belong to this model.

The plane-strain modulus is 3.42 GPa. The scales follow:

- mode change: $w_c=$ 122 nm, at $A_c=$ 4.62;
- intersection of the power laws: $w_\times=$ 30.4 nm;
- slenderness scale: $w_s=$ 2.85 nm;
- mode change with shear included: 115 nm.

The table uses the bending result without shear.

| $w$ (nm) | $w/w_c$ | Pull-in limit $A_e$ | $A_{\max}$ | Largest height (nm) | First failure |
|---|---|---|---|---|---|
| 20 | 0.164 | 2.94 | 2.46 | 49.1 | peeling |
| 40 | 0.328 | 3.50 | 3.25 | 130 | peeling |
| 80 | 0.657 | 4.16 | 4.12 | 329 | peeling |
| 160 | 1.31 | 4.95 | 4.95 | 792 | pull-in |
| 320 | 2.63 | 5.89 | 5.89 | 1880 | pull-in |

At 20 nm the local exponent is 0.429, between the two limiting values. At the same width and limiting height, the foot moment of the omitted horizontal top-edge pull is 0.134 times the pressure moment in the undeflected gap. At 320 nm, shear lowers the pull-in limit by 0.888 percent to leading order.

### Which parameter to change

On the peeling side, the boxed formula for $A_p$ gives the relative sensitivities

$$\frac{\partial\ln A}{\partial\ln\Gamma}=-\frac{1}{2(1+\omega)},\qquad
\frac{\partial\ln A}{\partial\ln\sigma_a}=\frac{1-\omega}{2(1+\omega)},\qquad
\frac{\partial\ln A}{\partial\ln E'}=\frac{\omega}{2(1+\omega)}.$$

For the model line of 20 nm width, three separate changes have these effects:

| Change | Factor on $A_{\max}$ |
|---|---|
| Halve $\gamma\cos\theta$ | 1.32 |
| Double $\sigma_a$ | 1.19 |
| Double $E'$ | 1.04 |

Lower capillary load gives the largest gain of the three, and higher stiffness the smallest. Stronger adhesion loses its effect as $\omega$ approaches 1, because pull-in then takes over. On the pull-in side, the limit can be raised through $E'$ or $\Gamma$, each with exponent of magnitude $1/4$, while a further increase of $\sigma_a$ leaves it unchanged.